Matrix Elements and Energy Gradient for Two-Electron Explicitly Correlated Gaussians

## Part 1. Matrix elements

Six Gaussian functions of the electron–nucleus distances r₁ and r₂, each added to its copy with the electrons exchanged, give the helium ground state an energy of −2.875658 E_h. Six such symmetrised Gaussians with one more real parameter each, a number A₁₂ that puts the term −2A₁₂ r₁·r₂ in the exponent, give −2.894979 E_h, which is 19.3 mE_h lower. Both energies are variational upper bounds for a fixed nucleus without relativity. Part 2 describes how the exponents were found. What A₁₂ does, what it costs in the integrals, and how the exponents can be optimised are the questions treated here.

### Hamiltonian and basis

The electrons have mass m_e and charge −e, and their positions r₁ and r₂ are measured from a point nucleus of charge Ze. The Hamiltonian is

H = −(ħ²/2) Σ_ij Λ_ij ∇_i·∇_j + K (−Z/r₁ − Z/r₂ + 1/r₁₂),

K = e²/(4πε₀), r₁₂ = |r₁ − r₂|.

All sums over i and j run over 1 and 2. For a fixed nucleus Λ_ij = δ_ij/m_e. A nucleus of finite mass M needs one more term. If the whole atom has zero total momentum, its wave function depends on the laboratory positions x₁, x₂ and X through r_i = x_i − X alone. A derivative with respect to x_i is then ∇_i, and a derivative with respect to X is −(∇₁+∇₂). The nuclear kinetic energy is therefore −(ħ²/2M)(∇₁+∇₂)², and

Λ_ij = δ_ij/m_e + 1/M.

The off-diagonal part 1/M couples the two electron momenta. Keeping Λ general costs nothing in the algebra.

A basis function is

φ_A = exp(−Σ_ij A_ij r_i·r_j) = exp(−A₁₁r₁² − A₂₂r₂² − 2A₁₂ r₁·r₂),

where A is a real symmetric 2×2 matrix in m⁻². The function is square integrable if and only if A is positive definite, because otherwise the exponent fails to fall in at least one direction. It depends on scalar products of positions, so a common rotation of both electrons leaves it unchanged. The basis thus describes states of zero total orbital angular momentum. Other states need angular prefactors, and the formulas below do not cover them.

An exponent written with distances, a r₁² + b r₂² + g r₁₂², is the same function. Since r₁₂² = r₁² + r₂² − 2r₁·r₂, comparison gives

A₁₁ = a + g, A₂₂ = b + g, A₁₂ = −g.

A positive A₁₂ means a negative g. This is allowed as long as A₁₁A₂₂ > A₁₂² and both diagonal elements are positive.

### Why A₁₂ lowers the energy

If every A₁₂ is zero, the wave function ψ is a function of r₁ and r₂ and does not depend on the angle between the electrons. Suppose that ψ is real and the nucleus is fixed. Add the same small amount ε/2 to A₁₂ in every function and keep the coefficients. The wave function becomes ψ exp(−ε r₁·r₂), which to first order is ψ(1 − ε r₁·r₂).

The norm does not change to first order, because r₁·r₂ averages to zero over the angle when multiplied by ψ². The kinetic energy and the nuclear attraction acting on ψ also give functions without angular dependence, and their first-order contributions vanish for the same reason. The repulsion remains:

dE/dε = −2K ∫ψ² (r₁·r₂)/r₁₂ / ∫ψ² at ε = 0.

The integral in the numerator is positive. To see this, pair each configuration with the one in which r₂ is replaced by −r₂. The product r₁·r₂ changes sign, ψ² does not, and 1/r₁₂ is larger where r₁·r₂ is positive. Each pair therefore contributes a positive amount.

Hence the energy falls to first order when A₁₂ is made positive. Such a factor favours electrons on opposite sides of the nucleus. A basis with all A₁₂ = 0 cannot be stationary once these parameters are released. This proves the sign of the effect near A₁₂ = 0. The size of the gap quoted at the beginning belongs to the two particular bases, whose radial exponents also differ.

### Product and overlap

Let φ_A be the bra and φ_B the ket. The functions are real and left unnormalised. Their exponents add, so the product is a single Gaussian with matrix A+B. Define

C = (A+B)⁻¹.

The symmetric matrix A+B can be written as Uᵀ diag(μ₁, μ₂) U, where U is orthogonal and μ₁, μ₂ are positive. Introduce the vectors

y_m = Σ_i U_mi r_i.

The same rotation U acts on each of the three Cartesian components, so the volume element is unchanged, and the exponent becomes −μ₁y₁² − μ₂y₂². The six-dimensional integral separates into two three-dimensional ones:

S = ⟨A|B⟩ = (π/μ₁)^{3/2} (π/μ₂)^{3/2}.

Since μ₁μ₂ = det(A+B) = 1/det C,

S = π³ (det C)^{3/2}.

If A and B are diagonal, this is the product of two ordinary one-electron overlaps.

The kinetic energy also requires the second moments. One Cartesian component of y_m has mean square 1/(2μ_m) in the Gaussian weight, and different components are uncorrelated. Therefore

⟨A|y_m·y_n|B⟩ = δ_mn [3/(2μ_m)] S.

The inverse rotation is r_i = Σ_m U_mi y_m. Insertion gives

⟨A|r_i·r_j|B⟩ = (3/2) S Σ_m U_mi U_mj/μ_m = (3/2) C_ij S.

The last step holds because C = Uᵀ diag(1/μ₁, 1/μ₂) U.

### Kinetic energy

The Gaussians vanish at infinity, so integration by parts has no boundary term. It moves one derivative to the bra and removes the minus sign:

T = (ħ²/2) Σ_ij Λ_ij ∫ ∇_iφ_A·∇_jφ_B.

The derivatives are

∇_iφ_A = −2 Σ_n A_in r_n φ_A,

∇_jφ_B = −2 Σ_m B_jm r_m φ_B.

The factor 2 arises because the symmetric exponent contains r_i twice. The two minus signs cancel and the two factors 2 multiply to 4:

T = 2ħ² Σ_nm (AΛB)_nm ⟨A|r_n·r_m|B⟩.

With the second moment (3/2)C_nm S, and with C symmetric, the double sum is a trace:

T = 3ħ² S tr(AΛBC).

Transposing the matrix inside the trace gives tr(CBΛA), which equals tr(BΛAC) by cyclic permutation. The result is therefore unchanged when bra and ket are exchanged, as it must be for a Hermitian operator with real functions.

For diagonal A and B and a fixed nucleus the trace is

tr(AΛBC) = [A₁₁B₁₁/(A₁₁+B₁₁) + A₂₂B₂₂/(A₂₂+B₂₂)]/m_e,

which is the sum of two one-electron results.

### Coulomb elements

All three Coulomb distances have the form |s| with

s = w₁r₁ + w₂r₂.

The choice w = (1,0) gives r₁, w = (0,1) gives r₂, and w = (1,−1) gives r₁₂. One integral is therefore enough.

In the rotated vectors, s = Σ_m v_m y_m with v = Uw. Rescale them by t_m = √μ_m y_m. The weight becomes exp(−t₁² − t₂²), and

s = Σ_m (v_m/√μ_m) t_m.

The squares of the two coefficients add up to

β = Σ_m v_m²/μ_m = wᵀCw.

The vector s is thus √β times a combination of t₁ and t₂ with unit length. The weight does not change under a rotation that mixes t₁ and t₂, so this combination can be taken as a new first vector t. Its normalised density is π^{−3/2} exp(−t²). The mean of the inverse distance follows from a radial integral:

⟨1/s⟩ = β^{−1/2} π^{−3/2} 4π ∫₀^∞ t exp(−t²) dt.

The integral is 1/2, and hence

R_w = ⟨A| 1/|w₁r₁+w₂r₂| |B⟩ = 2S/√(πβ).

The potential element is

V = K [−Z R_(1,0) − Z R_(0,1) + R_(1,−1)].

The quantity β measures the extent of s in the product Gaussian, since the mean of s² is 3β/2. For the repulsion,

β = C₁₁ + C₂₂ − 2C₁₂.

At fixed C₁₁ and C₂₂, a negative C₁₂ makes β larger and the repulsion per unit overlap smaller.

### Exchange symmetry

The ground state is a spin singlet. Its spin function is antisymmetric, so its spatial function must be symmetric under the exchange operator P₁₂. Exchange turns φ_A into the Gaussian with matrix PAP, where P has zeros on the diagonal and ones off it. It swaps A₁₁ with A₂₂ and leaves A₁₂ alone.

The symmetrised functions are (1+P₁₂)φ_A. For O = 1 or O = H, the operator O commutes with P₁₂, and (1+P₁₂)² = 2(1+P₁₂). Therefore

⟨(1+P₁₂)A|O|(1+P₁₂)B⟩ = 2⟨A|O(1+P₁₂)|B⟩.

The factor 2 appears in both the overlap and the Hamiltonian matrix and cancels in the eigenvalue problem. It is enough to symmetrise the ket:

O_sym(A,B) = O(A,B) + O(A,PBP).

For a triplet state of zero orbital angular momentum the plus sign becomes a minus sign. A function with A₁₁ = A₂₂ then vanishes and must be excluded.

### A pair with numbers

Take lengths in the Bohr radius a₀ and energies in the hartree E_h, where

E_h = ħ²/(m_e a₀²) = K/a₀.

In these units ħ, m_e and K have the value 1. Choose, in a₀⁻²,

A₁₁ = 1.3, A₁₂ = −0.2, A₂₂ = 0.7,

B₁₁ = 0.6, B₁₂ = 0.35, B₂₂ = 0.9.

The sum has diagonal elements 1.9 and 1.6 and off-diagonal element 0.15. Its determinant is 1.9 × 1.6 − 0.15² = 3.0175 a₀⁻⁴. The inverse has

C₁₁ = 0.530240, C₁₂ = −0.049710, C₂₂ = 0.629660 a₀².

The overlap is

S = π³/3.0175^{3/2} = 5.915326 a₀⁶.

The second moment of r₁·r₂ is 1.5 × (−0.049710) × 5.915326 = −0.44108 a₀⁸. In this product the electrons prefer opposite sides.

For the kinetic energy, AB has diagonal elements 0.71 and 0.56 and off-diagonal elements 0.275 and 0.125. With a fixed nucleus

tr(ABC) = 0.71 × 0.530240 + (0.275 + 0.125) × (−0.049710) + 0.56 × 0.629660 = 0.709196 a₀⁻²,

T = 3 × 5.915326 × 0.709196 = 12.58538 E_h a₀⁶.

An artificially light nucleus with 1/M = 0.3/m_e shows the recoil term. With u = (1,1), its trace is 0.3 uᵀBCAu = 0.2567026 a₀⁻², which adds 4.55544 E_h a₀⁶ and gives T = 17.14082 E_h a₀⁶.

For the Coulomb elements, β is C₁₁ for the first electron, C₂₂ for the second, and

0.530240 + 0.629660 + 2 × 0.049710 = 1.25932 a₀²

for the pair. The formula 2S/√(πβ) gives 9.16637, 8.41164 and 5.94793 a₀⁵. For Z = 2 the potential element is

V = −2 × (9.16637 + 8.41164) + 5.94793 = −29.20809 E_h a₀⁶.

These are elements between unsymmetrised functions. The singlet matrix needs a second evaluation with B₁₁ and B₂₂ exchanged.

## Part 2. Energy gradient and helium

### Symbols and results used

A basis function φ_k has a positive definite 2×2 exponent matrix A_k. For a bra A and a ket B, C = (A+B)⁻¹. The vector w is (1,0), (0,1) or (1,−1) for the distances r₁, r₂ and r₁₂, and β = wᵀCw. The matrix Λ contains the inverse masses, and K = e²/(4πε₀). The elements are

S = π³(det C)^{3/2},

T = 3ħ²S tr(AΛBC),

R_w = 2S/√(πβ).

The potential element V is K times −Z(R_(1,0)+R_(0,1)) + R_(1,−1). For the singlet, the element with the exchanged ket PBP is added, where P swaps the electron labels.

### Derivative matrices

Let f be an element, and let the bra matrix A change while B stays fixed. The symmetric matrix D[f] is defined by

df = tr(D[f] dA).

In this convention the derivative with respect to the single parameter A₁₂ is 2D₁₂, because A₁₂ occupies two places in the matrix.

Differentiating C(A+B) = 1 gives dC (A+B) + C dA = 0, so

dC = −C dA C.

The changed matrix is C(1 − dA C). For a small 2×2 matrix X, det(1+X) = 1 + tr X + det X, and det X is of second order. Thus

d ln det C = −tr(C dA).

The overlap is proportional to (det C)^{3/2}, and therefore

D[S] = −(3/2) S C.

This agrees with differentiation under the integral. A change of A multiplies the bra by −Σ_ij dA_ij r_i·r_j, whose matrix element is −(3/2)S tr(C dA).

For the kinetic energy, put τ = tr(AΛBC). Both A and C change:

dτ = tr(dA ΛBC) − tr(AΛBC dA C).

Cyclic permutation brings dA to the end of each trace:

dτ = tr[(1 − CA)ΛBC dA].

Since C(A+B) = 1, the factor 1 − CA equals CB. This leaves the symmetric form

dτ = tr(CBΛBC dA).

The factor S in T contributes the term already found, so

D[T] = 3ħ²S CBΛBC − (3/2) T C.

For a Coulomb element,

dβ = −wᵀC dA Cw = −tr(Cw wᵀC dA).

Because R_w is proportional to Sβ^{−1/2}, its relative change is dS/S − dβ/(2β). Hence

D[R_w] = R_w [Cw wᵀC/(2β) − (3/2) C].

The derivative of V is the same combination of the three D[R_w] as V is of the three R_w. For the symmetrised element, each formula is also evaluated with PBP in place of B, and the results are added. The bra matrix is not permuted, so the derivative matrix needs no rearrangement.

The pair of Part 1 shows the signs. For the repulsion, Cw = (0.579950, −0.679370) a₀². The off-diagonal element of the first term in the bracket is

−0.579950 × 0.679370/(2 × 1.25932) = −0.15643 a₀².

The first term in the bracket is the derivative matrix D[ln(R_w/S)], so the derivative of ln(R_w/S) with respect to A₁₂ is twice this element. Its negative sign means that an increase of A₁₂ lowers the repulsion per unit overlap in this pair.

### From matrix elements to the energy

The coefficients c_k and the energy E satisfy

Hc = ESc, cᵀSc = 1.

Here H and S are the symmetrised matrices over all basis functions. The energy is the lowest eigenvalue. Assume that it is nondegenerate and that the functions are linearly independent, so that E and c vary smoothly. Differentiation gives

(dH − dE S − E dS)c + (H − ES)dc = 0.

Multiply from the left by cᵀ. The term with dc vanishes because cᵀ(H − ES) = 0, and the normalisation leaves

dE = cᵀ(dH − E dS)c.

The change of the coefficients is not needed for the first derivative.

Now change one matrix A_k. Row k and column k of H and S change. For l ≠ k, the elements kl and lk are equal and contribute twice the bra derivative. The diagonal element contains A_k in both bra and ket. The symmetrised element is the same when its two arguments are exchanged, so both dependences have the same derivative, and the factor is again 2. With D_kl for the bra derivative of the symmetrised element between φ_k and φ_l,

dE = tr(G_k dA_k),

G_k = 2c_k Σ_l c_l (D_kl[H] − E D_kl[S]).

The sum includes l = k without a special factor.

The functions need not be normalised. Multiplying φ_k by a nonzero number divides c_k by the same number and leaves the energy unchanged. A normalisation factor that depends on A_k therefore contributes nothing to the gradient.

### Parameters that keep A positive definite

Write A_k = L_kL_kᵀ with L_k lower triangular. For nonzero diagonal elements of L_k, the matrix A_k is positive definite. Dropping the index k for a moment,

dE = tr[G(dL Lᵀ + L dLᵀ)].

Both terms equal Σ_ij (GL)_ij dL_ij because G is symmetric. Thus

∂E/∂L_ij = 2(GL)_ij for i ≥ j.

The element L₁₂ is fixed at zero and has no derivative to follow.

Steps in L can still carry a diagonal element through zero. The variables p = ln L₁₁, q = L₂₁/L₂₂ and b = ln L₂₂ prevent this. With g_ij = ∂E/∂L_ij, the chain rule gives

∂E/∂p = L₁₁g₁₁,

∂E/∂q = L₂₂g₂₁,

∂E/∂b = L₂₂g₂₂ + L₂₁g₂₁.

The second term in the last line arises because L₂₁ = qL₂₂ changes with b at fixed q.

For N functions there are 3N parameters. The energy and all 3N derivatives use the same set of matrices C and a single eigenvector. Central differences would need 6N separate solutions of the eigenvalue problem.

### A scaling identity

Multiply every L_k by the same number λ. Every A_k is multiplied by λ², which replaces ψ(r₁,r₂) by ψ(λr₁,λr₂). At fixed coefficients, the normalised expectation values become λ²⟨T⟩ and λ⟨V⟩. Since the energy is stationary in the coefficients, their response does not affect the derivative at λ = 1. Therefore

Σ_k Σ_{i≥j} (L_k)_ij ∂E/∂(L_k)_ij = 2⟨T⟩ + ⟨V⟩.

The identity holds for an unoptimised basis as well. It tests one sum of the gradient components, each weighted by its element of L, and not each component separately. If the gradient vanishes, it reduces to the virial theorem −⟨V⟩/⟨T⟩ = 2.

### Six gradient components

Use the two matrices of Part 1 as a basis of two functions for helium, with A₁ = A and A₂ = B. The first factor has

L₁₁ = √1.3 = 1.140175,

L₂₁ = −0.2/1.140175 = −0.175412,

L₂₂ = √(0.7 − 0.175412²) = 0.818065,

all in a₀⁻¹. For the second function the same steps give 0.774597, 0.451848 and 0.834166 a₀⁻¹. The lowest root is E = −2.356877 E_h. The gradient components, in the order 11, 21, 22 and in E_h a₀, are

first function: −0.359961, −0.507884, 0.385987;

second function: 0.255996, 0.102301, −0.185061.

A negative component means that the energy falls when that element of L increases. The largest one belongs to L₂₁ of the first function. Since A₁₂ = L₁₁L₂₁, increasing L₂₁ at fixed L₁₁ raises A₁₂ from its negative value. It also changes A₂₂ = L₂₁² + L₂₂², so the component is not a derivative with respect to A₁₂ alone.

The products of parameters and components add up to

−0.41042 + 0.08909 + 0.31576 + 0.19829 + 0.04622 − 0.15437 = 0.0846 E_h.

By the scaling identity this is 2⟨T⟩+⟨V⟩, whose more precise value is 0.084580 E_h. Together with E = ⟨T⟩+⟨V⟩ it gives ⟨T⟩ = 2.441457 E_h and ⟨V⟩ = −4.798335 E_h.

The best common rescaling at fixed coefficients minimises λ²⟨T⟩ + λ⟨V⟩. The minimum is at λ = −⟨V⟩/(2⟨T⟩) = 0.9827, and the energy gained is

(2⟨T⟩+⟨V⟩)²/(4⟨T⟩) = 0.084580²/9.765828 = 0.00073 E_h.

A common change of size is therefore a minor correction here. The shapes of the functions and their number matter more.

### Optimised helium energies

The helium basis was built one function at a time. At each size, thirty random candidates were tried with the existing functions, and the one with the lowest energy was kept. All exponents were then varied together by the BFGS quasi-Newton method in the variables p, q and b. Sizes below sixteen were allowed at most 150 iterations, so their energies are upper bounds and not necessarily optimal values:

1 function: −2.570886 E_h
2 functions: −2.816253 E_h
4 functions: −2.880742 E_h
8 functions: −2.900220 E_h
12 functions: −2.902646 E_h
16 functions: −2.903412 E_h

Each function is symmetrised, so one function generally contains two Gaussians. At sixteen functions the search was allowed 1000 iterations and was followed by damped Newton steps. Their second derivatives came from central differences of the analytic gradient. The largest remaining component of the gradient in L is 1.5 × 10⁻⁶ E_h a₀. This establishes a nearly stationary point. It does not show that the point is a minimum, and it does not exclude lower energies elsewhere.

The expectation values are ⟨T⟩ = 2.903412 E_h and ⟨V⟩ = −5.806823 E_h, with a ratio −⟨V⟩/⟨T⟩ of 2.0000000. The ratio shows that the scale is optimal. It says nothing about the distance from the true eigenvalue.

For that distance, a second variational calculation used symmetrised products r₁^i r₂^j r₁₂^n exp[−2(r₁+r₂)/a₀]. With i+j+n up to 4 there are 22 terms and the energy is −2.903714 E_h. With the limit raised to 5 there are 34 terms and the energy is −2.903720 E_h. The sixteen Gaussians lie 0.309 mE_h above the latter, computed from the unrounded energies. The reference is not converged in its last digit: limits of 6 and 7 give 50 and 70 terms and energies of −2.903723 and −2.903724 E_h, which widens the gap to 0.312 mE_h. Since each reference is itself an upper bound, the error of the Gaussian energy relative to the true eigenvalue of this Hamiltonian is at least 0.31 mE_h.

The six functions with A₁₂ = 0 were found by the same growth procedure with L₂₁ held at zero, and the search at their last size converged, with every gradient component in p and b below 10⁻⁶ E_h, so that no Newton step was needed. The six functions with free A₁₂ had at most 150 iterations at their last size. The comparison therefore does not favour the correlated set through a longer final search.

### What the Gaussians cannot represent

A finite sum of these functions is smooth when the electrons meet. The exact wave function is not. Near r₁₂ = 0, the relative motion of the electrons has kinetic operator −(ħ²/m_e)∇², because the reduced mass is m_e/2. If ψ depends on r₁₂ with slope ψ′, this operator produces the singular term −2ħ²ψ′/(m_e r₁₂). It must cancel Kψ/r₁₂ where ψ is nonzero, which requires

ψ′/ψ = m_eK/(2ħ²) = 1/(2a₀).

The Gaussian sum has zero slope after averaging over the direction of r₁ − r₂. It cannot satisfy this condition where ψ is nonzero. At a fixed nucleus the same argument, with the operator −(ħ²/2m_e)∇² and the potential −ZK/r₁, requires ψ′/ψ = −Z/a₀ in r₁. The Gaussian sum is smooth there too, so its slope again vanishes after averaging over directions. Adding functions does not remove either mismatch, since no finite number of them reproduces the slope at contact. The energies above do not separate the errors from the two kinds of contact.

### Numerical conditions

Unnormalised overlaps can differ by many orders of magnitude. Before diagonalisation, H_kl and S_kl should be divided by √(S_kkS_ll). The resulting coefficients are then divided by √S_kk for use in G_k.

Near linear dependence remains a possible difficulty. Let σ be the smallest eigenvalue of the normalised overlap matrix and c′ the normalised-basis coefficients. The condition c′ᵀS′c′ = 1 implies |c′|² ≤ 1/σ. A small error δ in the Hamiltonian matrix, measured by its largest absolute eigenvalue, therefore changes the energy by at most δ/σ to first order. For the sixteen functions σ = 1.71 × 10⁻⁵, so the amplification is at most about 6 × 10⁴. The search rejected bases with σ below 10⁻¹⁰.

At a degeneracy of the lowest root, the formula for a single eigenvector no longer defines a unique gradient. The derivative matrices of the elements remain valid, but the energy change must then be found within the degenerate space.

### Return to SI units

If lengths are restored, A becomes A/a₀². Overlaps acquire the factor a₀⁶, and energy elements acquire E_h a₀⁶. The volume factor cancels in the eigenvalue problem. Using the SI values of ħ, m_e, e and ε₀ in the matrix elements gives

E = −1.265813 × 10⁻¹⁷ J = −79.0059 eV

for the sixteen-function wave function. The digits describe this model calculation. Nuclear motion, relativistic and radiative effects and the size of the nucleus are left out, and the basis error stated above remains.
